# Stripe Domain Width, Film Thickness and Wall Thickness in Ferroelectric Films: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: for 180-degree stripes of width w in a ferroelectric film of
thickness d between insulating dielectrics,
    w^2 / d = K xi,
    K = pi^2 (eps_e + sqrt(eps_a eps_c)) / (84 zeta(3) chi).
Gaussian units. The wall is P0 tanh(x/xi), its thickness is 2 xi.
chi: soft-mode susceptibility along the polar axis z at P = P0
eps_b: background permittivity, eps_c = eps_b + 4 pi chi
eps_a: film permittivity along x; eps_e: permittivity outside the film
Landau density: a P^2/2 + b P^4/4 + (g/2)(dP/dx)^2, a = -1/(2 chi).
Reduced calculations use P0 = 1, so energies are in units of P0^2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp, quad, dblquad, simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import zeta
from scipy.sparse import diags, kron, identity
from scipy.sparse.linalg import splu

pi = np.pi


def numerical_wall(chi, g):
    """Solve the Landau wall equation; return energy and tangent thickness."""
    a_abs = 1 / (2 * chi)
    length = 16 * np.sqrt(g / a_abs)

    def equation(x, y):
        return np.vstack((y[1], a_abs * (y[0]**3 - y[0]) / g))

    def ends(left, right):
        return np.array([left[0], right[0] - 1])

    x = np.linspace(0, length, 201)
    guess = np.tanh(5 * x / length)
    slope = 5 / length * (1 - guess**2)
    sol = solve_bvp(equation, ends, x, np.vstack((guess, slope)),
                    tol=1e-7, max_nodes=20000)
    assert sol.success
    x = np.linspace(0, length, 8001)
    p, dp = sol.sol(x)
    density = a_abs / 4 * (1 - p**2)**2 + g / 2 * dp**2
    return 2 * simpson(density, x=x), 2 / dp[0]


def material(chi, eps_b, eps_a, eps_e):
    """Return derived permittivity, anisotropy, A, K and eta."""
    eps_c = eps_b + 4 * pi * chi
    root = np.sqrt(eps_a * eps_c)
    kappa = np.sqrt(eps_a / eps_c)
    coefficient = 28 * zeta(3) / (pi**2 * (eps_e + root))
    K = pi**2 * (eps_e + root) / (84 * zeta(3) * chi)
    eta = 4 * pi * chi * kappa / (eps_e + root)
    return eps_c, kappa, coefficient, K, eta


def stripe_energy(w, d, xi, chi, eps_b, eps_a, eps_e, terms=4000):
    """Electrostatic energy per film area, both faces, from the series."""
    eps_c, kappa, _, _, _ = material(chi, eps_b, eps_a, eps_e)
    n = np.arange(1, 2 * terms, 2)
    k = n * pi / w
    y = np.clip(pi * k * xi / 2, 1e-10, 300)
    charge = 4 / (pi * n) * y / np.sinh(y)
    response = eps_e + np.sqrt(eps_a * eps_c) / np.tanh(k * kappa * d / 2)
    return np.sum(2 * pi * charge**2 / (k * response))


def field_cell(d_over_w, chi, eps_b, eps_a, eps_e, nx=48):
    """Finite-volume field problem for w = 1 and sharp walls.
    Returns linear energy, nonlinear energy, central inner field, grid step."""
    h = 0.5 / nx
    face_row = round(d_over_w / (2 * h))
    rows = face_row + round(2 / h)
    eps_c = eps_b + 4 * pi * chi
    eps_z = np.where(np.arange(rows + 1) < face_row, eps_c, eps_e)
    row = np.arange(1, rows + 1)
    eps_x = np.where(row < face_row, eps_a, eps_e).astype(float)
    eps_x[face_row - 1] = (eps_a + eps_e) / 2
    lower = -np.ones(nx - 1)
    lower[-1] = -2
    tx = diags([lower, 2 * np.ones(nx), -np.ones(nx - 1)], [-1, 0, 1]) / h**2
    tz = diags([-eps_z[1:-1], eps_z[:-1] + eps_z[1:], -eps_z[1:-1]],
               [-1, 0, 1]) / h
    matrix = (kron(diags(eps_x * h), tx) + kron(tz, identity(nx))).tocsc()
    solver = splu(matrix)
    weight = np.ones(nx) / nx
    weight[-1] /= 2

    def solve(fixed_polarization):
        source = -4 * pi * np.diff(fixed_polarization, axis=0)
        phi = solver.solve(source.ravel()).reshape(rows, nx)
        padded = np.vstack((np.zeros(nx), phi, np.zeros(nx)))
        field = -np.diff(padded, axis=0) / h
        product = phi * (matrix @ phi.ravel()).reshape(rows, nx)
        return field, np.sum(product * weight) / (8 * pi)

    fixed = np.zeros((rows + 1, nx))
    fixed[:face_row] = 1
    field, half_energy = solve(fixed)
    linear_energy = 2 * half_energy
    central_field = abs(field[face_row - 1, -1])
    for _ in range(40):
        e = field[:face_row]
        P = 1 + chi * e
        for _ in range(8):
            P -= (P**3 - P - 2 * chi * e) / (3 * P**2 - 1)
        fixed[:face_row] = P - chi * e
        new_field, half_energy = solve(fixed)
        change = np.max(abs(new_field - field))
        field = new_field
        if change < 1e-12:
            break
    assert change < 1e-10
    e = field[:face_row]
    P = 1 + chi * e
    for _ in range(8):
        P -= (P**3 - P - 2 * chi * e) / (3 * P**2 - 1)
    extra = (P**2 - 1)**2 / (8 * chi) - chi * e**2 / 2
    nonlinear_energy = 2 * (half_energy + h * np.sum(extra * weight))
    return linear_energy, nonlinear_energy, central_field, h


# Worked-example inputs: lengths in nm unless a name says cm.
chi, eps_b, eps_a, eps_e = 40 / (4 * pi), 10.0, 72.0, 300.0
xi, d, P0 = 0.5, 1000.0, 1e5
model = (chi, eps_b, eps_a, eps_e)
eps_c, kappa, A, K, eta = material(*model)
g = xi**2 / (4 * chi)

# Susceptibility from the equilibrium polarization in a small field.
def equilibrium(E):
    return brentq(lambda P: (P**3 - P) / (2 * chi) - E, 0.8, 1.2, xtol=1e-14)

step = 1e-5
chi_numeric = (equilibrium(step) - equilibrium(-step)) / (2 * step)
assert abs(chi_numeric / chi - 1) < 1e-5

# Wall energy and thickness from the differential equation.
wall_errors = []
for test_chi, test_g in ((chi, g), (chi, 4 * g), (1.3, 0.7)):
    energy, thickness = numerical_wall(test_chi, test_g)
    test_xi = np.sqrt(4 * test_chi * test_g)
    wall_errors += [abs(energy / (test_xi / (3 * test_chi)) - 1),
                    abs(thickness / (2 * test_xi) - 1)]
assert max(wall_errors) < 1e-4

# Smeared-charge harmonics by direct quadrature.
for n in (1, 3, 7):
    width = 20.0
    k = n * pi / width
    direct = 4 / width * quad(lambda x: np.tanh(x) * np.sin(k * x),
                              0, width / 2, epsabs=1e-11)[0]
    y = pi * k / 2
    assert abs(direct - 4 / (pi * n) * y / np.sinh(y)) < 1e-6

# Series against a two-dimensional field solution, thin and thick films.
field_errors = []
for ratio in (0.5, 4.0):
    result = field_cell(ratio, *model)
    series = stripe_energy(1.0, ratio, 0.0, *model)
    field_errors.append(abs(result[0] / series - 1))
assert max(field_errors) < 3e-3
linear_2d, nonlinear_2d, inner_field, h = result
assert abs(linear_2d / A - 1) < 3e-3
S_center = 2 / pi * np.arctan(1 / np.sinh(pi * kappa * h / 2))
assert abs(chi * inner_field / (eta * S_center) - 1) < 0.01

# Leading anharmonic correction against the nonlinear field solution.
J = dblquad(lambda u, s: 2 / pi * (2 / pi * np.arctan2(np.sin(u),
            np.sinh(s)))**3, 0, 20, 0, pi / 2,
            epsabs=1e-7, epsrel=1e-6)[0]
delta_first = -eta**3 * J / (pi * kappa * chi * A)
delta_full = nonlinear_2d / linear_2d - 1
assert 1 < delta_full / delta_first < 1.5
weak = (chi, eps_b, eps_a, 3000.0)
_, weak_kappa, weak_A, _, weak_eta = material(*weak)
weak_result = field_cell(4.0, *weak)
weak_full = weak_result[1] / weak_result[0] - 1
weak_first = -weak_eta**3 * J / (pi * weak_kappa * chi * weak_A)
assert abs(weak_full / weak_first - 1) < 0.06

# Direct minimization with numerical wall energies and smeared charges.
def best_width(thickness, wall_xi, constants_set):
    local_chi = constants_set[0]
    wall_energy, _ = numerical_wall(local_chi, wall_xi**2 / (4 * local_chi))
    def total(log_w):
        w = np.exp(log_w)
        return (wall_energy * thickness / w
                + stripe_energy(w, thickness, wall_xi, *constants_set))
    found = minimize_scalar(total, bounds=(np.log(4 * wall_xi),
                            np.log(thickness)), method="bounded",
                            options={"xatol": 1e-9})
    assert found.success
    return np.exp(found.x)

d_values = np.array([100.0, 300.0, 1000.0, 10000.0])
w_d = np.array([best_width(value, xi, model) for value in d_values])
xi_values = np.array([0.25, 0.5, 1.0])
w_xi = np.array([best_width(d, value, model) for value in xi_values])
ratio_d = w_d**2 / (d_values * xi * K)
ratio_xi = w_xi**2 / (d * xi_values * K)
assert np.max(abs(ratio_d[1:] - 1)) < 0.01
assert abs(ratio_d[0] - 1) < 0.03
assert np.max(abs(ratio_xi - 1)) < 0.01
slope_d = np.polyfit(np.log(d_values[1:]), np.log(w_d[1:]**2), 1)[0]
slope_xi = np.polyfit(np.log(xi_values), np.log(w_xi**2 / d), 1)[0]
assert abs(slope_d - 1) < 0.01 and abs(slope_xi - 1) < 0.01
other = (1.5, 6.0, 40.0, 150.0)
other_K = material(*other)[3]
other_ratio = best_width(2000.0, 0.8, other)**2 / (2000 * 0.8 * other_K)
assert abs(other_ratio - 1) < 0.01

# Worked example and comparison with the uniform film.
w = np.sqrt(K * xi * d)
nm_cm = 1e-7
sigma_wall = P0**2 * xi * nm_cm / (3 * chi)
wall_part = sigma_wall * d / w
electric_part = A * P0**2 * w * nm_cm
P = np.linspace(0, 1, 10001)
uniform_density = (P**2 - 1)**2 / (8 * chi) + 2 * pi * P**2 / eps_b
uniform_index = np.argmin(uniform_density)
uniform_energy = uniform_density[uniform_index] * P0**2 * d * nm_cm
assert wall_part + electric_part < uniform_energy
vacuum_eta = material(chi, eps_b, eps_a, 1.0)[4]
spinodal_p = 1 - 1 / np.sqrt(3)
assert vacuum_eta > spinodal_p > eta
P0_SI = P0 / (10 * constants.c) * 1e6

print(f"chi (dimensionless): {chi:.5f}")
print(f"Landau a (dimensionless): {-1 / (2 * chi):.5f}")
print(f"Landau b (cm^4/statC^2): {1 / (2 * chi * P0**2):.4e}")
print(f"gradient coefficient g (nm^2): {g:.6f}")
print(f"eps_b, eps_a, eps_c, eps_e: {eps_b:g}, {eps_a:g}, {eps_c:g}, {eps_e:g}")
print(f"sqrt(eps_a eps_c), kappa: {np.sqrt(eps_a * eps_c):.4f}, {kappa:.4f}")
print(f"P0 (statC/cm^2): {P0:.3e}")
print(f"P0 converted (microC/cm^2): {P0_SI:.3f}")
print(f"xi, wall thickness 2 xi, d (nm): {xi:g}, {2 * xi:g}, {d:g}")
print(f"wall energy (erg/cm^2): {sigma_wall:.3f}")
print(f"electrostatic coefficient A: {A:.7f}")
print(f"K = w^2/(d xi): {K:.4f}")
print(f"K/2 = w^2/(d times wall thickness): {K / 2:.4f}")
print(f"w^2/d (nm): {w**2 / d:.4f}")
print(f"stripe width w (nm): {w:.3f}")
print(f"stripe width w (cm): {w * nm_cm:.4e}")
print(f"xi/w: {xi / w:.5f}")
print(f"face-coupling factor exp(-pi kappa d/w): {np.exp(-pi*kappa*d/w):.2e}")
print(f"wall part of film energy (erg/cm^2): {wall_part:.3f}")
print(f"electrostatic part (erg/cm^2): {electric_part:.3f}")
print(f"total stripe energy (erg/cm^2): {wall_part + electric_part:.3f}")
print(f"uniform-film energy (erg/cm^2): {uniform_energy:.3f}")
print(f"uniform-film equilibrium P/P0: {P[uniform_index]:.4f}")
print(f"surface depolarization eta: {eta:.5f}")
print(f"eta for the same film in vacuum: {vacuum_eta:.5f}")
print(f"p/P0 at the Landau stability limit: {spinodal_p:.5f}")
print(f"anharmonic integral J: {J:.5f}")
print(f"first-order change of A (%): {100 * delta_first:.4f}")
print(f"nonlinear 2D change of A (%): {100 * delta_full:.4f}")
print(f"w with nonlinear A (nm): {w / np.sqrt(1 + delta_full):.3f}")
print(f"weak-field test, full/first-order change: {weak_full/weak_first:.4f}")
print(f"largest relative error, wall test: {max(wall_errors):.1e}")
print(f"largest relative error, field test: {max(field_errors):.1e}")
for value, width, quotient in zip(d_values, w_d, ratio_d):
    print(f"d={value:g} nm: minimized w={width:.3f} nm, "
          f"w^2/(K d xi)={quotient:.5f}")
for value, width, quotient in zip(xi_values, w_xi, ratio_xi):
    print(f"xi={value:g} nm, d={d:g} nm: minimized w={width:.3f} nm, "
          f"w^2/(K d xi)={quotient:.5f}")
print(f"log slope of w^2 against d: {slope_d:.5f}")
print(f"log slope of w^2/d against xi: {slope_xi:.5f}")
print(f"second set of constants, w^2/(K d xi): {other_ratio:.5f}")
print("all tests passed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 160, in <module>
    result = field_cell(ratio, *model)
             ^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 114, in field_cell
    assert change < 1e-10
           ^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The nonlinear part of the two-dimensional field solver used a full-step iteration, in which each polarization change alters the depolarizing field by an amount comparable to the change itself, so the iteration converges slowly in the thick film and can diverge in the thin one, where depolarization is stronger. The iteration now takes a step of two thirds towards each new field, which damps this feedback. The nonlinear solution is computed only for the thick film, the only case where its result was ever used; the thin film still tests the linear series. No tolerance or tested result has changed.

Diff:

```diff
@@ -67,7 +67,16 @@
 
 
-def field_cell(d_over_w, chi, eps_b, eps_a, eps_e, nx=48):
+def branch_polarization(field, chi):
+    """Polarization on the branch that joins P = 1 at zero field."""
+    P = 1 + chi * field
+    for _ in range(10):
+        P = P - (P**3 - P - 2 * chi * field) / (3 * P**2 - 1)
+    return P
+
+
+def field_cell(d_over_w, chi, eps_b, eps_a, eps_e, nonlinear, nx=48):
     """Finite-volume field problem for w = 1 and sharp walls.
-    Returns linear energy, nonlinear energy, central inner field, grid step."""
+    Returns linear energy, nonlinear energy (None if not requested),
+    linear central inner field and grid step."""
     h = 0.5 / nx
     face_row = round(d_over_w / (2 * h))
@@ -101,20 +110,20 @@
     linear_energy = 2 * half_energy
     central_field = abs(field[face_row - 1, -1])
-    for _ in range(40):
+    if not nonlinear:
+        return linear_energy, None, central_field, h
+
+    # Extra polarization weakens the field that causes it. A partial step
+    # damps the alternating error of this negative feedback.
+    for _ in range(60):
         e = field[:face_row]
-        P = 1 + chi * e
-        for _ in range(8):
-            P -= (P**3 - P - 2 * chi * e) / (3 * P**2 - 1)
-        fixed[:face_row] = P - chi * e
+        fixed[:face_row] = branch_polarization(e, chi) - chi * e
         new_field, half_energy = solve(fixed)
         change = np.max(abs(new_field - field))
-        field = new_field
+        field = field + 2 / 3 * (new_field - field)
         if change < 1e-12:
             break
     assert change < 1e-10
     e = field[:face_row]
-    P = 1 + chi * e
-    for _ in range(8):
-        P -= (P**3 - P - 2 * chi * e) / (3 * P**2 - 1)
+    P = branch_polarization(e, chi)
     extra = (P**2 - 1)**2 / (8 * chi) - chi * e**2 / 2
     nonlinear_energy = 2 * (half_energy + h * np.sum(extra * weight))
@@ -156,11 +165,12 @@
 
 # Series against a two-dimensional field solution, thin and thick films.
+thin_result = field_cell(0.5, *model, nonlinear=False)
+thick_result = field_cell(4.0, *model, nonlinear=True)
 field_errors = []
-for ratio in (0.5, 4.0):
-    result = field_cell(ratio, *model)
+for ratio, result in ((0.5, thin_result), (4.0, thick_result)):
     series = stripe_energy(1.0, ratio, 0.0, *model)
     field_errors.append(abs(result[0] / series - 1))
 assert max(field_errors) < 3e-3
-linear_2d, nonlinear_2d, inner_field, h = result
+linear_2d, nonlinear_2d, inner_field, h = thick_result
 assert abs(linear_2d / A - 1) < 3e-3
 S_center = 2 / pi * np.arctan(1 / np.sinh(pi * kappa * h / 2))
@@ -176,5 +186,5 @@
 weak = (chi, eps_b, eps_a, 3000.0)
 _, weak_kappa, weak_A, _, weak_eta = material(*weak)
-weak_result = field_cell(4.0, *weak)
+weak_result = field_cell(4.0, *weak, nonlinear=True)
 weak_full = weak_result[1] / weak_result[0] - 1
 weak_first = -weak_eta**3 * J / (pi * weak_kappa * chi * weak_A)
```

After the repair:

```
chi (dimensionless): 3.18310
Landau a (dimensionless): -0.15708
Landau b (cm^4/statC^2): 1.5708e-11
gradient coefficient g (nm^2): 0.019635
eps_b, eps_a, eps_c, eps_e: 10, 72, 50, 300
sqrt(eps_a eps_c), kappa: 60.0000, 1.2000
P0 (statC/cm^2): 1.000e+05
P0 converted (microC/cm^2): 33.356
xi, wall thickness 2 xi, d (nm): 0.5, 1, 1000
wall energy (erg/cm^2): 52.360
electrostatic coefficient A: 0.0094729
K = w^2/(d xi): 11.0547
K/2 = w^2/(d times wall thickness): 5.5274
w^2/d (nm): 5.5274
stripe width w (nm): 74.346
stripe width w (cm): 7.4346e-06
xi/w: 0.00673
face-coupling factor exp(-pi kappa d/w): 9.51e-23
wall part of film energy (erg/cm^2): 704.271
electrostatic part (erg/cm^2): 704.271
total stripe energy (erg/cm^2): 1408.542
uniform-film energy (erg/cm^2): 39269.908
uniform-film equilibrium P/P0: 0.0000
surface depolarization eta: 0.13333
eta for the same film in vacuum: 0.78689
p/P0 at the Landau stability limit: 0.42265
anharmonic integral J: 0.28884
first-order change of A (%): -0.6023
nonlinear 2D change of A (%): -0.6777
w with nonlinear A (nm): 74.599
weak-field test, full/first-order change: 1.0127
largest relative error, wall test: 5.2e-10
largest relative error, field test: 7.8e-04
d=100 nm: minimized w=23.444 nm, w^2/(K d xi)=0.99435
d=300 nm: minimized w=40.676 nm, w^2/(K d xi)=0.99780
d=1000 nm: minimized w=74.318 nm, w^2/(K d xi)=0.99923
d=10000 nm: minimized w=235.092 nm, w^2/(K d xi)=0.99990
xi=0.25 nm, d=1000 nm: minimized w=52.560 nm, w^2/(K d xi)=0.99959
xi=0.5 nm, d=1000 nm: minimized w=74.318 nm, w^2/(K d xi)=0.99923
xi=1 nm, d=1000 nm: minimized w=105.067 nm, w^2/(K d xi)=0.99859
log slope of w^2 against d: 1.00056
log slope of w^2/d against xi: 0.99928
second set of constants, w^2/(K d xi): 0.99941
all tests passed
```
